# Can the Miller switching factor of coupled wires exceed two?: a program that tests the result

```python
# Result under test: the charge-based switching factor of a coupling capacitor is
#   k = 1 - (aggressor voltage change) / (victim voltage change),
# both taken from the victim's start to its threshold crossing. A full opposing
# aggressor swing during a victim rise from zero to half-supply gives k = 3.
# The factor fitted to delay is k_delay = 1 + 2 * I_mean * <1/I>, where I_mean is
# the mean driver current of the quiet transition and <1/I> is averaged over the
# aggressor's swing. It equals 3 for a constant-current driver.
# Units: V, mA, kOhm, fF, ps, fC (mA*ps = fF*V = fC and kOhm*fF = ps).
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.linalg import expm

SUPPLY = 0.8
HALF = SUPPLY / 2
CURRENT = 0.2
LENGTH_UM, WIDTH_UM, THICK_UM, SPACE_UM = 100.0, 0.10, 0.20, 0.10
GROUND_PER_UM, COUPLE_PER_UM = 0.08, 0.06
COUPLE = COUPLE_PER_UM * LENGTH_UM
GROUND = GROUND_PER_UM * LENGTH_UM + COUPLE   # second neighbour is quiet
TOTAL = GROUND + COUPLE
SHARE = COUPLE / TOTAL
RESISTOR = HALF / CURRENT                     # same current at half-supply
EDGE_START, EDGE_TIME = 10.0, 20.0


def network(ground, couple, a_from, a_to, a_driver=1e-4, wire=0.0,
            nodes=1, threshold=0.5, switch=5.0):
    """Two driven wires from nodal equations: crossing time at the far end of
    the victim, and mean aggressor voltage change at that time."""
    dt = 0.02
    n = nodes
    eye = np.eye(n)
    cap = np.block([[(ground + couple) * eye, -couple * eye],
                    [-couple * eye, (ground + couple) * eye]]) / n
    cond = np.zeros((2 * n, 2 * n))
    for offset in (0, n):
        for j in range(n - 1):
            g = (n - 1) / wire
            p, q = offset + j, offset + j + 1
            cond[p, p] += g
            cond[q, q] += g
            cond[p, q] -= g
            cond[q, p] -= g
    cond[n, n] += 1 / a_driver

    def propagator(source_voltage):
        source = np.zeros(2 * n)
        source[0] = CURRENT
        source[n] = source_voltage / a_driver
        big = np.zeros((2 * n + 1, 2 * n + 1))
        big[:-1, :-1] = -np.linalg.solve(cap, cond)
        big[:-1, -1] = np.linalg.solve(cap, source)
        return expm(big * dt)

    before, after = propagator(a_from), propagator(a_to)
    state = np.concatenate([np.zeros(n), np.full(n, a_from), [1.0]])
    level = threshold * SUPPLY
    for step in range(10000):
        new = (before if step < round(switch / dt) else after) @ state
        if new[n - 1] >= level:
            part = (level - state[n - 1]) / (new[n - 1] - state[n - 1])
            mid = state + part * (new - state)
            time = (step + part) * dt
            assert time > switch
            return time, mid[n:2 * n].mean() - a_from
        state = new
    raise RuntimeError("victim never crossed its threshold")


def charge_factor(time, ground, couple, threshold=0.5):
    rise = threshold * SUPPLY
    return (CURRENT * time - ground * rise) / (couple * rise)


# Charge law, with an almost ideal aggressor driver
t_three, _ = network(GROUND, COUPLE, SUPPLY, 0.0)
k_three = charge_factor(t_three, GROUND, COUPLE)
assert abs(k_three - 3) < 1e-3
for fraction in (0.0, 0.25, 0.5, 0.8):
    t, _ = network(GROUND, COUPLE, SUPPLY, SUPPLY * (1 - fraction))
    assert abs(charge_factor(t, GROUND, COUPLE) - (1 + 2 * fraction)) < 1e-3
t_quiet, _ = network(GROUND, COUPLE, SUPPLY, SUPPLY)
t_same, _ = network(GROUND, COUPLE, 0.0, SUPPLY)
k_same = charge_factor(t_same, GROUND, COUPLE)
assert abs(k_same + 1) < 1e-3
t_low, _ = network(GROUND, COUPLE, SUPPLY, 0.0, threshold=0.4)
k_low = charge_factor(t_low, GROUND, COUPLE, 0.4)
assert abs(k_low - (1 + 1 / 0.4)) < 1e-3

# Mirror-image edges: equal and opposite currents into the two wires
slopes = np.linalg.solve([[TOTAL, -COUPLE], [-COUPLE, TOTAL]],
                         [CURRENT, -CURRENT])
t_mirror = HALF / slopes[0]
k_mirror = charge_factor(t_mirror, GROUND, COUPLE)
assert abs(k_mirror - 2) < 1e-9

# Both neighbours switch together
ground_both, couple_both = GROUND - COUPLE, 2 * COUPLE
t_both, _ = network(ground_both, couple_both, SUPPLY, 0.0)
t_both_quiet, _ = network(ground_both, couple_both, SUPPLY, SUPPLY)
assert abs(charge_factor(t_both, ground_both, couple_both) - 3) < 1e-3
# With more coupling than ground capacitance, a helping step carries the
# victim over half-supply before the aggressor has finished.
t_help, _ = network(ground_both, couple_both, 0.0, SUPPLY)
assert t_help - 5.0 <= 0.02

# Aggressor with a finite driver: the law uses its actual voltage change
AGGRESSOR_DRIVER = 0.5
t_weak, change_weak = network(GROUND, COUPLE, SUPPLY, 0.0, AGGRESSOR_DRIVER)
k_weak = charge_factor(t_weak, GROUND, COUPLE)
assert abs(k_weak - (1 - change_weak / HALF)) < 1e-3


def victim(current_law, start, ramp, swing=-SUPPLY):
    """Crossing time, mean of 1/I over the aggressor ramp, and victim voltage
    at the start and the end of that ramp."""
    def crossed(t, y):
        return y[0] - HALF
    crossed.terminal = True
    crossed.direction = 1
    state = [0.0, 0.0]
    marks = []
    for begin, end, slope in ((0.0, start, 0.0),
                              (start, start + ramp, swing / ramp),
                              (start + ramp, 1000.0, 0.0)):
        last = end == 1000.0
        in_ramp = begin == start and not last and end > start
        if end > begin:
            def rhs(t, y):
                i = current_law(y[0])
                return [(i + COUPLE * slope) / TOTAL,
                        1 / i if in_ramp else 0.0]
            sol = solve_ivp(rhs, (begin, end), state, rtol=1e-9, atol=1e-11,
                            events=crossed if last else None)
            assert sol.success
            if last:
                assert len(sol.t_events[0]) == 1
                return (sol.t_events[0][0], state[1] / ramp,
                        marks[0], marks[1])
            assert sol.y[0].max() < HALF
            state = [sol.y[0, -1], sol.y[1, -1]]
        marks.append(state[0])


def constant(v):
    return CURRENT


def resistive(v):
    return (SUPPLY - v) / RESISTOR


SATURATION = 0.25


def saturating(v):
    return CURRENT * np.tanh((SUPPLY - v) / SATURATION) / np.tanh(
        HALF / SATURATION)


def delay_factor(time, quiet):
    return 1 + (time / quiet - 1) / SHARE


# Delay law for three drivers and several aggressor edges
quiet = {}
for law in (constant, resistive, saturating):
    quiet[law] = victim(law, 0.0, 0.001, 0.0)[0]
    mean_current = TOTAL * HALF / quiet[law]
    limit = 1 + 2 * mean_current / law(HALF)
    for start, ramp in ((0.0, 0.01), (0.0, 40.0), (10.0, 20.0), (20.0, 10.0)):
        t, inverse, _, _ = victim(law, start, ramp)
        k = delay_factor(t, quiet[law])
        assert abs(k - (1 + 2 * mean_current * inverse)) < 1e-4
        assert k <= limit + 1e-5
        if law is constant:
            assert abs(k - 3) < 1e-5
sat_limit = 1 + 2 * TOTAL * HALF / quiet[saturating] / saturating(HALF)

t_main, _, v_begin, v_end = victim(constant, EDGE_START, EDGE_TIME)
t_sat = victim(saturating, EDGE_START, EDGE_TIME)[0]
t_res = victim(resistive, EDGE_START, EDGE_TIME)[0]
assert abs(t_main - t_three) < 0.01

# Resistive driver: early step, late step, and the edge that holds the victim
tau = RESISTOR * TOTAL
q_res = quiet[resistive]
assert abs(q_res - tau * np.log(2)) < 1e-4
k_early = delay_factor(victim(resistive, 0.0, 0.001)[0], q_res)
k_late = delay_factor(victim(resistive, q_res - 0.02, 0.01)[0], q_res)
hold = 0.499
k_hold = delay_factor(victim(resistive, -tau * np.log(1 - hold),
                             SHARE * tau / (1 - hold))[0], q_res)
res_limit = 1 + 2 / np.log(2)
assert abs(k_early - 1 - np.log(1 + SHARE) / (SHARE * np.log(2))) < 0.01
assert abs(k_late - 1 - np.log(1 + 2 * SHARE) / (SHARE * np.log(2))) < 0.01
assert abs(k_hold - res_limit) < 0.01 and k_hold < res_limit


# Charge over the victim's whole swing, from the integrated driver current
def whole_swing(t, y):
    slope = -SUPPLY / EDGE_TIME if 0 < t - EDGE_START < EDGE_TIME else 0.0
    i = resistive(y[0])
    return [(i + COUPLE * slope) / TOTAL, i]


whole = solve_ivp(whole_swing, (0, 800), [0.0, 0.0], rtol=1e-8, atol=1e-10,
                  max_step=0.5)
k_whole = (whole.y[1, -1] - GROUND * SUPPLY) / (COUPLE * SUPPLY)
assert abs(k_whole - 2) < 1e-3

# Effects left out of the lumped model
RESISTIVITY, RESISTIVITY_SLOPE, HEATING = 3.0, 0.0068, 80.0  # uOhm cm, /K, K
PERMITTIVITY, RECEIVER = 3.0, 1.0
area = WIDTH_UM * THICK_UM
wire_cold = RESISTIVITY * 0.01 * LENGTH_UM / area / 1000
wire_hot = wire_cold * (1 + RESISTIVITY_SLOPE * HEATING / RESISTIVITY)
t_cold, _ = network(GROUND, COUPLE, SUPPLY, 0.0, wire=wire_cold, nodes=12)
t_hot, _ = network(GROUND, COUPLE, SUPPLY, 0.0, wire=wire_hot, nodes=12)
plate = constants.epsilon_0 * 1e9 * PERMITTIVITY * THICK_UM / SPACE_UM
flight = np.sqrt(PERMITTIVITY) * LENGTH_UM * 1e-6 / constants.c * 1e12
t_receiver = RECEIVER * HALF / CURRENT
undershoot = -SHARE * SUPPLY                 # aggressor step at time zero
field = SUPPLY / (SPACE_UM * 1e-4) / 1e6
density = CURRENT * 1e-3 / (area * 1e-8) / 1e6


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Supply", SUPPLY, "V", 1)
show("Victim driver current", CURRENT, "mA", 1)
show("Wire length", LENGTH_UM, "um", 0)
show("Wire width", WIDTH_UM * 1000, "nm", 0)
show("Wire thickness", THICK_UM * 1000, "nm", 0)
show("Wire spacing", SPACE_UM * 1000, "nm", 0)
show("Ground capacitance per length", GROUND_PER_UM, "fF/um", 2)
show("Coupling per length, each side", COUPLE_PER_UM, "fF/um", 2)
show("Parallel-plate part of coupling", plate, "fF/um")
show("Cg incl. quiet neighbour", GROUND, "fF", 1)
show("Cc to switching neighbour", COUPLE, "fF", 1)
show("Aggressor edge start", EDGE_START, "ps", 0)
show("Aggressor edge duration", EDGE_TIME, "ps", 0)
show("Victim at edge start", v_begin, "V")
show("Victim at edge end", v_end, "V")
show("Driver charge to half-supply", CURRENT * t_main, "fC", 2)
show("Charge into Cg", GROUND * HALF, "fC", 2)
show("Charge into Cc", CURRENT * t_main - GROUND * HALF, "fC", 2)
show("k, full opposing swing", k_three)
show("k, mirror-image edges", k_mirror)
show("k, full helping swing", k_same)
show("k, opposing, threshold 0.4 of supply", k_low)
show("k over whole victim swing", k_whole)
show("Delay, quiet aggressor", t_quiet, "ps", 1)
show("Delay, mirror-image edges", t_mirror, "ps", 1)
show("Delay, full opposing swing", t_main, "ps", 1)
show("Delay, full helping swing", t_same, "ps", 1)
show("Delay, both neighbours quiet", t_both_quiet, "ps", 1)
show("Delay, both neighbours opposing", t_both, "ps", 1)
show("Resistive driver", RESISTOR, "kOhm", 1)
show("Resistive: quiet delay", q_res, "ps", 2)
show("Resistive: k_delay, example edge", delay_factor(t_res, q_res))
show("Resistive: k_delay, step at zero", k_early)
show("Resistive: k_delay, late step", k_late)
show("Resistive: k_delay, holding edge", k_hold)
show("Resistive: upper limit of k_delay", res_limit)
show("Saturating: voltage scale", SATURATION, "V", 2)
show("Saturating: k_delay, example edge",
     delay_factor(t_sat, quiet[saturating]))
show("Saturating: upper limit of k_delay", sat_limit)
show("Aggressor driver resistance", AGGRESSOR_DRIVER, "kOhm", 1)
show("Aggressor change with that driver", change_weak, "V")
show("k with that driver", k_weak)
show("Copper resistivity, thin wire", RESISTIVITY, "uOhm cm", 1)
show("Wire resistance", wire_cold * 1000, "Ohm", 0)
show("Wire resistance, 80 K hotter", wire_hot * 1000, "Ohm", 0)
show("Opposed delay with wire resistance", t_cold, "ps", 2)
show("Same, 80 K hotter", t_hot, "ps", 2)
show("Added delay of 1 fF receiver, quiet", t_receiver, "ps", 1)
show("Flight time along wire", flight, "ps", 2)
show("Victim minimum, step at zero", undershoot, "V", 2)
show("Field between wires at full supply", field, "MV/cm", 2)
show("Current density at driver end", density, "MA/cm2", 2)
print("finished without a failed check")
```

Output:

```
Supply: 0.8 V
Victim driver current: 0.2 mA
Wire length: 100 um
Wire width: 100 nm
Wire thickness: 200 nm
Wire spacing: 100 nm
Ground capacitance per length: 0.08 fF/um
Coupling per length, each side: 0.06 fF/um
Parallel-plate part of coupling: 0.053 fF/um
Cg incl. quiet neighbour: 14.0 fF
Cc to switching neighbour: 6.0 fF
Aggressor edge start: 10 ps
Aggressor edge duration: 20 ps
Victim at edge start: 0.100 V
Victim at edge end: 0.060 V
Driver charge to half-supply: 12.80 fC
Charge into Cg: 5.60 fC
Charge into Cc: 7.20 fC
k, full opposing swing: 3.000
k, mirror-image edges: 2.000
k, full helping swing: -1.000
k, opposing, threshold 0.4 of supply: 3.500
k over whole victim swing: 2.000
Delay, quiet aggressor: 40.0 ps
Delay, mirror-image edges: 52.0 ps
Delay, full opposing swing: 64.0 ps
Delay, full helping swing: 16.0 ps
Delay, both neighbours quiet: 40.0 ps
Delay, both neighbours opposing: 88.0 ps
Resistive driver: 2.0 kOhm
Resistive: quiet delay: 27.73 ps
Resistive: k_delay, example edge: 2.949
Resistive: k_delay, step at zero: 2.262
Resistive: k_delay, late step: 3.260
Resistive: k_delay, holding edge: 3.880
Resistive: upper limit of k_delay: 3.885
Saturating: voltage scale: 0.25 V
Saturating: k_delay, example edge: 2.965
Saturating: upper limit of k_delay: 3.117
Aggressor driver resistance: 0.5 kOhm
Aggressor change with that driver: -0.769 V
k with that driver: 2.922
Copper resistivity, thin wire: 3.0 uOhm cm
Wire resistance: 150 Ohm
Wire resistance, 80 K hotter: 177 Ohm
Opposed delay with wire resistance: 64.46 ps
Same, 80 K hotter: 64.54 ps
Added delay of 1 fF receiver, quiet: 2.0 ps
Flight time along wire: 0.58 ps
Victim minimum, step at zero: -0.24 V
Field between wires at full supply: 0.08 MV/cm
Current density at driver end: 1.00 MA/cm2
finished without a failed check
```
